# Why does the Seitz avalanche criterion ask for 40 generations, and does it work for a 100 nm oxide?

**Question.** I am modelling breakdown of a thermal SiO₂ film of thickness 100 nm. The Seitz criterion asks one electron to multiply through 40 generations, which is written as $\alpha d = \Lambda$ with $\Lambda$ = 40 ln 2 ≈ 28. With $\alpha=\alpha_0e^{-H/F}$ it gives $F_B=H/\ln(\alpha_0 d/\Lambda)$. Where does the number of generations come from, why does the breakdown field depend on thickness, and can that many generations fit into my film?

---

**Answer.** The number of generations is the logarithm of an energy requirement, so it depends on thickness and field. Below are two derivations, their premises, and the energy budget of a model film.

**Conventions.** $F>0$ is the magnitude of a uniform field, $e>0$ the elementary charge and $d$ the thickness. An electron starts at the cathode, $x=0$, and the anode is at $x=d$. The coefficient $\alpha$ is the mean number of ionisations per electron and unit length. Electrons have mobility $\mu$ and diffusion coefficient $D$. The lattice is disrupted when it receives the energy $u_c$ per unit volume. A "generation" means one doubling of the mean electron number $N$, so $N=2^i$.

## Route 1: count electrons and balance the total energy

**Multiplication.** Follow an electron, and at each ionisation follow either of the two outgoing electrons. If ionisation is a Poisson process in distance, a followed path has $g$ ionisations with probability $e^{-\alpha d}(\alpha d)^g/g!$. There are $2^g$ choices of branch, so the mean number of electrons at the anode is

$$N=\sum_{g=0}^{\infty}2^g\,\frac{(\alpha d)^g}{g!}\,e^{-\alpha d}=e^{\alpha d}.$$

Hence $2^i=e^{\alpha d}$, or $\alpha d=i\ln 2$.

**Energy supplied.** The starting electron receives $eFd$ from the field. A pair created at $x$ receives $eF(d-x)$ through its electron and $eFx$ through its hole, if the hole reaches the cathode. The sum is again $eFd$. One starting electron and $N-1$ pairs therefore receive

$$W=2^i\,eFd .$$

**Energy required.** The transit time is $t=d/(\mu F)$. Each of the two transverse coordinates acquires the variance $2Dt$, so $\langle r^2\rangle=4Dt$. A newly freed electron starts where its parent is, so this spread holds for every electron that arrives. Take a tube whose radius is the root-mean-square radius at the anode:

$$A=\pi\langle r^2\rangle=\frac{4\pi Dd}{\mu F}.$$

Disrupting it takes $u_cAd$. Setting $W=u_cAd$ gives

$$2^i=\frac{u_cA}{eF}=\frac{4\pi u_c\,(D/\mu)\,d}{eF^2}. \tag{1}$$

**Breakdown field.** Write $\Lambda=i\ln2$. The condition $\alpha_0 d\,e^{-H/F}=\Lambda$ becomes $H/F=\ln(\alpha_0d/\Lambda)$, so

$$F_B=\frac{H}{\ln(\alpha_0 d/\Lambda)},\qquad \alpha_0d>\Lambda. \tag{2}$$

## Route 2: solve for the electron fluence and apply a local threshold

Let $\Phi(r,x)$ be the mean number of electrons that cross unit area at depth $x$ and distance $r$ from the axis, summed over the whole avalanche. While the electrons advance by $dx$, they diffuse sideways for a time $dx/(\mu F)$ and multiply by $1+\alpha\,dx$. Therefore

$$\frac{\partial\Phi}{\partial x}=\frac{D}{\mu F}\,\nabla_\perp^2\Phi+\alpha\Phi,$$

with a unit point source at $x=0$. A transverse Fourier transform turns $\nabla_\perp^2$ into $-k^2$, so $\hat\Phi=\exp(\alpha x-Dk^2x/\mu F)$. On the axis at the anode, the inverse transform is

$$\Phi(0,d)=\frac{e^{\alpha d}}{2\pi}\int_0^\infty k\,e^{-Dk^2d/\mu F}\,dk=\frac{\mu F}{4\pi Dd}\,e^{\alpha d}.$$

The field does the work $eF$ per unit length on each electron. No holes pass through the anode plane, because each hole moves from its birthplace towards the cathode. The energy density delivered at this point is thus $eF\,\Phi(0,d)$. Setting it equal to $u_c$ gives

$$\alpha d=\ln\frac{4\pi u_c\,(D/\mu)\,d}{eF^2}\equiv\Lambda. \tag{3}$$

Inserting $\alpha=\alpha_0e^{-H/F}$ and taking the logarithm gives $H/F=\ln(\alpha_0d/\Lambda)$, which is the breakdown field (2). Since $\Lambda=i\ln2$, condition (3) is also condition (1). The area $4\pi Dd/(\mu F)$ has now come from the peak of a Gaussian, without choosing a tube.

## Thickness dependence

At fixed $\Lambda$,

$$\frac1{F_B}=\frac{1}{H}\ln\frac{\alpha_0d}{\Lambda},\qquad \frac{dF_B}{d\ln d}=-\frac{F_B^2}{H}.$$

The reciprocal field is linear in $\ln d$. The breakdown field rises as the film gets thinner and diverges at $d=\Lambda/\alpha_0$.

## What each route assumes

**Both routes** assume:

- a uniform field, undisturbed by the charge of the avalanche;
- one starting electron, and multiplication by electrons alone;
- an ionisation probability that depends on the field and not on the distance since the last ionisation;
- constant $\alpha_0$, $H$, $D$ and $\mu$, with the transit time fixed by the drift;
- conversion of all the field's work into disruption of the lattice.

**Route 1** also assumes that the holes reach the cathode, that their energy stays in the tube, and that the energy is shared evenly over a tube as wide as the avalanche at the anode. It uses the mean square radius, not the shape of the profile.

**Route 2** needs no hole transport. It assumes instead that energy is deposited where the field does the work, that transverse motion obeys the diffusion equation, and that reaching $u_c$ at one point, on the axis at the anode, counts as breakdown.

## Can the generations fit into the film?

Take a model oxide with these assumed parameters: 70 atoms per nm³, 10 eV per atom to disrupt the lattice, $D/\mu$ = 0.1 V, $\alpha_0$ = 1 nm⁻¹ and $H$ = 1.3 V/nm. The first two give $u_c$ = 700 eV/nm³.

For an assumed slab of 1 cm at an assumed field of 0.1 V/nm, equation (1) gives $i$ = 39.7, which rounds to 40. That is where $\Lambda$ ≈ 28 comes from in this model.

For other thicknesses, here an assumed 0.001 cm and the film's 100 nm, $\Lambda$ must be recalculated from (3). The equation $\alpha_0d\,e^{-H/F}=\Lambda(F,d)$ has one root where $\Lambda>0$, since its left side rises with $F$ and its right side falls.

There is also an energy limit. Let each ionisation consume at least $E_i$, assumed to be 10 eV, and let the first electron start at rest. Give every electron the weight $2^{(K+P)/E_i}$, where $K$ is its kinetic energy and $P=eF(d-x)$ is the energy it can still gain. Motion in the field conserves $K+P$, and losses to the lattice lower it. In an ionisation, let the outgoing electrons have kinetic energies $aE_i$ and $bE_i$. The incoming one had at least $(a+b+1)E_i$, and

$$2^{a+b+1}-2^a-2^b=2^a(2^b-1)+2^b(2^a-1)\ge0 .$$

The total weight therefore never grows. It starts at $2^{eFd/E_i}$, and each electron at the anode contributes at least 1. Hence

$$N\le2^{eFd/E_i},\qquad i\le i_{\max}=\frac{eFd}{E_i}.$$

| Thickness | $F_B$ for 40 generations (V/nm) | $F_B$ with recalculated $\Lambda$ (V/nm) | $i$ needed at the recalculated field | $i_{\max}$ at that field |
|---|---|---|---|---|
| 1 cm | 0.102 | 0.102 | 39.6 | 1.02 × 10⁵ |
| 0.001 cm | 0.221 | 0.208 | 27.6 | 208 |
| 100 nm | 1.01 | 0.621 | 17.8 | 6.21 |

In the two thicker samples the required doublings pass the energy limit. In the 100 nm film they do not. At the field that formula (2) gives for 40 generations, 1.01 V/nm, the limit is 10.1 doublings. Fitting in 40 would take at least 4.00 V/nm.

Recalculating $\Lambda$ lowers the requirement to 17.8 doublings, but the corresponding field allows at most 6.21. At this field, ionisation with the assumed $\alpha=\alpha_0e^{-H/F}$ would consume at least $\alpha E_i$ per electron and unit length, which is more than the $eF$ that the field supplies. This $\alpha$ therefore cannot hold throughout the film.

The energy balance (1) can still be combined with the limit on $N$. Setting $2^{eFd/E_i}$ equal to the required multiplication gives 1.52 V/nm. Below this field, an avalanche from one electron cannot meet the disruption criterion in the model film. Above it, the energy limit no longer forbids the avalanche, but that does not show that it occurs. So neither value of $F_B$ in the last row is a consistent avalanche breakdown field for this film.